# Extreme anomalous skin effect in a wiring metal

## Premises and conventions

- Metal fills $z>0$. Fields vary as $e^{j\omega t}$, with $E_x(z)$ and $H_y(z)$; both vanish for $z\to\infty$.
- Free electrons: density $n$, mass $m$, charge $-e$, spherical Fermi surface, speed $v_F$, $k_BT\ll\varepsilon_F$.
- One relaxation time $\tau$. Mean free path $\lambda=v_F\tau$, dc conductivity $\sigma=ne^2\tau/m$.
- Specular reflection of electrons at $z=0$.
- $\omega\tau\ll1$, linear response, displacement current dropped.
- $\lambda$ is much longer than the field depth $1/\kappa$, with $\kappa$ defined in step 4.

Surface impedance: $Z=R_s+jX_s=E(0)/H(0^+)$. Positive $X_s$ is inductive.

**Claim.**
$$R_s=\frac89\left(\frac{\sqrt3\,\mu_0^2\omega^2\lambda}{16\pi\sigma}\right)^{1/3},\qquad X_s=\sqrt3\,R_s .$$

## Step 1. Even extension

Write the deviation from the Fermi function $f_0$ as $-(\partial f_0/\partial\varepsilon)\,\varphi(z,\mathbf v)$. The linearised Boltzmann equation is
$$v_z\frac{\partial\varphi}{\partial z}+\left(j\omega+\frac1\tau\right)\varphi=-e\,v_xE(z). \tag{1}$$
The magnetic force drops out at first order, because $(\mathbf v\times\mathbf B)\cdot\mathbf v=0$. The solution is odd in $v_x$, so no charge density arises.

Specular reflection means $\varphi(0,v_x,v_y,v_z)=\varphi(0,v_x,v_y,-v_z)$. Extend to $z<0$ by
$$E(-z)=E(z),\qquad \varphi(-z,v_x,v_y,v_z)=\varphi(z,v_x,v_y,-v_z).$$
Equation (1) keeps its form, since $v_z$ and $\partial/\partial z$ both change sign. The boundary condition makes $\varphi$ continuous at $z=0$. Hence (1) holds on the whole line without a surface source, and the current is that of an infinite metal in the even field.

## Step 2. Conductivity at wave number $q$

Use $E_q=\int_{-\infty}^{\infty}E(z)e^{-jqz}dz$ and $u=v_z/v_F$. From (1),
$$\varphi_q=-\frac{e\tau v_xE_q}{1+j\omega\tau+jq\lambda u}.$$
The density of states at the Fermi level, both spins included, is $N_F=3n/(mv_F^2)$. The current is $J_q=-eN_F\langle v_x\varphi_q\rangle$, averaged over the Fermi sphere. The azimuthal average of $v_x^2$ is $v_F^2(1-u^2)/2$, and the average over $u$ is $\frac12\int_{-1}^1du$.

Drop $j\omega\tau$ beside 1. The part of the integrand odd in $u$ cancels. With $a=|q|\lambda$, $J_q=\sigma(q)E_q$ and
$$\sigma(q)=\frac{3\sigma}{4}\int_{-1}^{1}\frac{1-u^2}{1+a^2u^2}\,du=\frac{3\sigma}{2a^3}\left[(1+a^2)\arctan a-a\right]. \tag{2}$$

Separate the large-$a$ form:
$$\sigma(q)=\frac{3\pi\sigma}{4a}\,g(a),\qquad g(a)=\frac1\pi\int_{-a}^{a}\frac{1-w^2/a^2}{1+w^2}\,dw. \tag{3}$$
Here $w=au$. The integrand and the interval both grow with $a$, so $g$ increases, and $g\to1$ for $a\to\infty$.

## Step 3. Impedance as an integral

For $z>0$ Maxwell's equations give
$$E'=-j\omega\mu_0H,\qquad -H'=J,\qquad\text{so}\qquad E''=j\omega\mu_0J .$$
The even extension has a kink at $z=0$: its slope jumps by $2E'(0^+)$. On the whole line,
$$E''=j\omega\mu_0J+2E'(0^+)\,\delta(z).$$
The Fourier transform is $-q^2E_q=j\omega\mu_0\sigma(q)E_q+2E'(0^+)$. Solve for $E_q$ and invert at $z=0$:
$$E(0)=-\frac{2E'(0^+)}{\pi}\int_0^\infty\frac{dq}{q^2+j\omega\mu_0\sigma(q)} .$$
Since $Z=-j\omega\mu_0E(0)/E'(0^+)$,
$$Z=\frac{2j\omega\mu_0}{\pi}\int_0^\infty\frac{dq}{q^2+j\omega\mu_0\sigma(q)} . \tag{4}$$

Check: a local conductivity $\sigma(q)=\sigma$ gives $Z=\sqrt{j\omega\mu_0/\sigma}$, the classical skin effect, with $R_{\rm cl}=\sqrt{\omega\mu_0/(2\sigma)}$.

## Step 4. Long mean free path

Define
$$\kappa^3=\frac{3\pi\omega\mu_0\sigma}{4\lambda},\qquad \Lambda=\kappa\lambda,\qquad q=\kappa s .$$
Equations (3) and (4) become
$$Z=\frac{2j\omega\mu_0}{\pi\kappa}\int_0^\infty\frac{ds}{s^2+j\,g(\Lambda s)/s}. \tag{5}$$

Take $\Lambda\to\infty$. For each $s>0$, $g(\Lambda s)\to1$. The limit may be taken under the integral, because the integrand has an integrable bound for all $\Lambda\ge1$:

- For $s>1$ its modulus is at most $1/s^2$.
- By (2), $\sigma(q)$ falls with $q$, so $g(\Lambda s)/s$ falls with $s$. For $s\le1$ it is therefore at least $g(\Lambda)\ge g(1)=1-2/\pi$, and the modulus is at most $1/(1-2/\pi)$.

Thus
$$Z\to\frac{2j\omega\mu_0}{\pi\kappa}\int_0^\infty\frac{s\,ds}{s^3+j}. \tag{6}$$

The two conditions are compatible. At fixed $n$, $\Lambda\propto\lambda\omega^{1/3}$ and $\omega\tau\propto\lambda\omega$. With $\omega\propto\lambda^{-2}$ and $\lambda\to\infty$, the first grows without bound and the second tends to zero.

## Step 5. The integral

For real $b>0$ put $s^3=bt$:
$$\int_0^\infty\frac{s\,ds}{s^3+b}=\frac{b^{-1/3}}{3}\int_0^\infty\frac{t^{-1/3}}{1+t}\,dt=\frac{b^{-1/3}}{3}\,\frac{\pi}{\sin(2\pi/3)}=\frac{2\pi}{3\sqrt3}\,b^{-1/3}.$$
Euler's integral $\int_0^\infty t^{p-1}/(1+t)\,dt=\pi/\sin\pi p$ was used with $p=2/3$. Both sides are analytic in $b$ off the negative real axis, so the result continues to $b=j$ with $j^{-1/3}=e^{-j\pi/6}$.

Insert this in (6), with $j=e^{j\pi/2}$:
$$Z=\frac{4\omega\mu_0}{3\sqrt3\,\kappa}\,e^{j\pi/3}. \tag{7}$$

Since $\cos(\pi/3)=1/2$ and $\tan(\pi/3)=\sqrt3$,
$$R_s=\frac{2\omega\mu_0}{3\sqrt3\,\kappa},\qquad X_s=\sqrt3R_s.$$
Cube $R_s$ and insert $\kappa^3$:
$$R_s^3=\frac{8\omega^3\mu_0^3}{81\sqrt3}\cdot\frac{4\lambda}{3\pi\omega\mu_0\sigma}=\frac{32\,\mu_0^2\omega^2\lambda}{243\sqrt3\,\pi\sigma}=\left(\frac89\right)^3\frac{\sqrt3\,\mu_0^2\omega^2\lambda}{16\pi\sigma}.$$
The cube root is the claim.

## Step 6. Independence of purity

With $mv_F=\hbar k_F$ and $k_F=(3\pi^2n)^{1/3}$,
$$\frac{\lambda}{\sigma}=\frac{mv_F}{ne^2}=\frac{\hbar k_F}{ne^2}. \tag{8}$$
The relaxation time cancels. At fixed $n$, a purer metal has larger $\lambda$ and $\sigma$ but the same limiting $R_s$ and $X_s$, as long as the premises hold. The classical $R_{\rm cl}$ falls as $\sigma^{-1/2}$ instead.

## Numerical illustration

Model system: a high-purity free-electron wiring metal at 10 K and 8 GHz, thick enough to count as a half-space. Assumed parameters: $n=$ 6 × 10²⁸ m⁻³, $\lambda=$ 3000 nm, and $m$ equal to the free-electron mass. Temperature enters through the assumed $\lambda$ and the degeneracy condition.

**Premises.**

| Quantity | Value |
|---|---|
| $k_BT/\varepsilon_F$ | 1.5 × 10⁻⁴ |
| $\omega\tau$ | 0.11 |
| Field depth $1/\kappa$ | 177 nm |
| $\Lambda=\kappa\lambda$ | 16.9 |

**Limit.** Equation (8) gives $\lambda/\sigma=$ 8.29 × 10⁻¹⁶ Ω m². The claim then gives, per square of surface,

- $R_s=$ 0.00431 Ω,
- $X_s=$ 0.00747 Ω.

The internal inductance per square is $X_s/\omega=\mu_0d$ with $d=$ 118 nm.

**Finite mean free path.** Equation (5) at the $\Lambda$ of the table, still with $\omega\tau$ dropped, gives $R=$ 0.00473 Ω and $X=$ 0.00769 Ω. These differ from the limit by 9.8 % and 3.0 %.

**Classical formula.** The same $\sigma$ gives $R_{\rm cl}=$ 0.00295 Ω, which is below $R_s$. For this model metal the local law underestimates the surface resistance.